**Ionic masses and the static permittivity: a numerical test**

For a neutral, stable, harmonic insulator, the program tests that ε_s = ε∞ + C Σ S_m²/ω_m² equals the mass-free force-balance result ε∞ + C Zᵀw, with Φw = Z. Here Φ is the force-constant matrix at zero macroscopic field, Z the Born charges in units of e, S_m and ω_m the mode charges and frequencies, and C = e²/(ε₀V) for cell volume V. Assertions cover a random three-dimensional crystal, a non-neutral counterexample, frequency shifts, total mode strength, low-frequency response and the longitudinal-transverse product. In a five-ion model with rough In2O3 masses and volume, changing oxygen from 16 to 18 u lowers the four transverse frequencies by 0.2 to 5.7 %, while ε_s stays at 9.394. Doubling the indium mass redistributes the mode contributions but leaves the same sum. The program also asserts that a harmonic quantum oscillator has a mass-free static response and that a quartic one approaches its classical value for heavy masses. For the same change of oxygen from 16 to 18 u at 300 K, rough estimates with ε∞ held fixed shift ε_s by about +0.001 through the quartic term of a single collective coordinate and by about −0.001 through the volume change.

## Verification by program

```python
"""Static lattice permittivity does not depend on the ionic masses.

Result under test, for a harmonic, neutral, stable insulating crystal:
  eps_s = eps_inf + C * sum_m S_m S_m^T / omega_m^2 = eps_inf + C * Z^T u,
where phi u = Z is the static force balance, which contains no mass.
  phi     zone-centre force constants at zero macroscopic field (N/m)
  Z       Born charges in units of e;  C = e^2/(eps0*V) in N/m
  S_m     mode charge, sum over ions of Z*e_m/sqrt(M);  omega_m in rad/s
The example is a five-ion model cell with rough In2O3 masses and volume.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

u = sc.atomic_mass
to_cm = 1 / (2 * np.pi * sc.c * 100)      # rad/s -> cm^-1


def spring_matrix(n, springs):
    phi = np.zeros((n, n))
    for (i, j), k in springs.items():
        phi[i, i] += k
        phi[j, j] += k
        phi[i, j] -= k
        phi[j, i] -= k
    return phi


def modes(phi, mass, Z):
    """Frequencies, mode contributions (m/N), eigenvectors, without translations."""
    d = Z.shape[1]
    root = np.sqrt(np.repeat(mass, d))
    w2, vec = np.linalg.eigh(phi / np.outer(root, root))
    w2, vec = w2[d:], vec[:, d:]
    S = (vec / root[:, None]).T @ Z
    return np.sqrt(w2), np.einsum('mi,mj,m->mij', S, S, 1 / w2), vec


def force_balance(phi, Z):
    """Static displacements per unit force with the first ion held; no masses."""
    d = Z.shape[1]
    disp = np.zeros_like(Z)
    disp[d:] = np.linalg.solve(phi[d:, d:], Z[d:])
    return disp


# ---- general three-dimensional crystal with random tensors ----
rng = np.random.default_rng(4)
n3 = 5
phi3 = np.zeros((3 * n3, 3 * n3))
for i in range(n3):
    for j in range(i):
        A = rng.normal(size=(3, 3))
        K3 = 20 * (A @ A.T + np.eye(3))
        a, b = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
        phi3[a, a] += K3
        phi3[b, b] += K3
        phi3[a, b] -= K3
        phi3[b, a] -= K3
Z3 = rng.normal(size=(n3, 3, 3))
Z3[0] = -Z3[1:].sum(axis=0)
Z3 = Z3.reshape(3 * n3, 3)
direct3 = Z3.T @ force_balance(phi3, Z3)
Z3_charged = Z3.copy()
Z3_charged[:3] += 0.5 * np.eye(3)
charged_sums = []
worst3 = 0.0
for trial in range(4):
    mass3 = rng.uniform(10, 200, n3) * u
    sum3 = modes(phi3, mass3, Z3)[1].sum(axis=0)
    worst3 = max(worst3, np.abs(sum3 - direct3).max() / np.abs(direct3).max())
    charged_sums.append(modes(phi3, mass3, Z3_charged)[1].sum(axis=0))
assert worst3 < 1e-9
charged_spread = np.ptp(charged_sums, axis=0).max() / np.abs(direct3).max()
assert charged_spread > 1e-4              # neutrality is really needed

# ---- a polar mode that leaves ion 0 at rest keeps its frequency ----
phi_rest = spring_matrix(3, {(0, 1): 50., (0, 2): 100., (1, 2): 30.})
Z_rest = np.array([[3.], [-2.], [-1.]])
w_a, c_a, _ = modes(phi_rest, np.array([100., 16., 32.]) * u, Z_rest)
w_b, c_b, _ = modes(phi_rest, np.array([200., 16., 32.]) * u, Z_rest)
shift_rest = np.abs(w_b / w_a - 1)
fixed = int(np.argmin(shift_rest))
assert shift_rest[fixed] < 1e-10 and shift_rest[1 - fixed] > 1e-3
assert c_a[fixed, 0, 0] / c_a.sum() > 1e-3

# ---- worked example: ions In, In, O, O, O ----
volume = 0.065e-27
eps_inf = 4.0
Z = np.array([[3.], [3.], [-2.], [-2.], [-2.]])
springs = {(0, 2): 20., (0, 3): 40., (0, 4): 60.,
           (1, 2): 90., (1, 3): 60., (1, 4): 50.}
phi = spring_matrix(5, springs)
C = sc.e**2 / (sc.epsilon_0 * volume)
disp = force_balance(phi, Z)
eps_ion = C * (Z.T @ disp)[0, 0]
eps_s = eps_inf + eps_ion
mass_sets = {'O 16 u, In 115 u': (115., 16.),
             'O 18 u, In 115 u': (115., 18.),
             'O 16 u, In 230 u': (230., 16.)}

print(f"cell volume {volume*1e27:.3f} nm^3, eps_inf {eps_inf:.1f}, C {C:.2f} N/m")
print("charges (e): In %+.0f, O %+.0f" % (Z[0, 0], Z[2, 0]))
print("springs In1-O1,O2,O3 (N/m):", *[springs[0, j] for j in (2, 3, 4)])
print("springs In2-O1,O2,O3 (N/m):", *[springs[1, j] for j in (2, 3, 4)])
print("static displacements per unit e*E, In1 held (pm/nN):",
      *[f"{x:.3f}" for x in disp[:, 0] * 1e3])
print(f"force balance, no masses: eps_ion {eps_ion:.6f}, eps_s {eps_s:.6f}")

freq, contrib = {}, {}
for name, (m_in, m_o) in mass_sets.items():
    mass = np.array([m_in, m_in, m_o, m_o, m_o]) * u
    w, c, vec = modes(phi, mass, Z)
    part = C * c[:, 0, 0]
    freq[name], contrib[name] = w, part
    assert abs(part.sum() / eps_ion - 1) < 1e-10
    # total strength keeps the masses
    strength = (part * w**2).sum()
    assert abs(strength / (C * (Z[:, 0]**2 / mass).sum()) - 1) < 1e-10
    # logarithmic frequency shift against the oxygen share of each mode
    share = (vec[2:]**2).sum(axis=0)
    h = 1e-4
    up, down = mass.copy(), mass.copy()
    up[2:] *= np.exp(h)
    down[2:] *= np.exp(-h)
    slope = np.log(modes(phi, up, Z)[0] / modes(phi, down, Z)[0]) / (2 * h)
    assert np.allclose(slope, -share / 2, atol=1e-6)
    # longitudinal modes
    w_lo = modes(phi + C / eps_inf * Z @ Z.T, mass, Z)[0]
    lst = np.prod((w_lo / w)**2)
    assert abs(lst / (eps_s / eps_inf) - 1) < 1e-9
    # first dynamic correction, centre of mass at rest
    rel = disp[:, 0] - (mass @ disp[:, 0]) / mass.sum()
    curvature = C * (mass * rel**2).sum()
    w_test = 5 / to_cm
    moving = np.linalg.solve(phi - w_test**2 * np.diag(mass), Z)
    dynamic = C * (Z.T @ moving)[0, 0] - eps_ion
    assert abs(dynamic / (curvature * w_test**2) - 1) < 0.01
    ghz = curvature * (2 * np.pi * 10e9)**2
    print(f"[{name}]")
    print("  TO (cm^-1):", *[f"{x:.2f}" for x in w * to_cm])
    print("  LO (cm^-1):", *[f"{x:.2f}" for x in w_lo * to_cm])
    print("  oxygen share of mode:", *[f"{x:.4f}" for x in share])
    print("  mode contributions to eps:", *[f"{x:.5f}" for x in part])
    print(f"  sum {part.sum():.6f}, eps_s {eps_inf+part.sum():.6f}, "
          f"LO/TO product {lst:.6f}")
    print(f"  root total strength {np.sqrt(strength)*to_cm:.2f} cm^-1, "
          f"eps(10 GHz)-eps_s {ghz:.2e}")
base, heavy_o, heavy_in = mass_sets
for other in (heavy_o, heavy_in):
    assert np.all(freq[other] < freq[base] * (1 - 1e-4))
assert np.abs(contrib[heavy_in] - contrib[base]).max() > 1e-3
scaled = modes(phi, 2 * np.array([115., 115., 16., 16., 16.]) * u, Z)
assert np.allclose(C * scaled[1][:, 0, 0], contrib[base], rtol=1e-9)
assert np.allclose(scaled[0], freq[base] / np.sqrt(2), rtol=1e-9)
print("shift, O 16 to 18 u (%):",
      *[f"{x:.3f}" for x in 100 * (freq[heavy_o] / freq[base] - 1)])
print("shift, In 115 to 230 u (%):",
      *[f"{x:.3f}" for x in 100 * (freq[heavy_in] / freq[base] - 1)])
print(f"random 3D crystal: largest relative mismatch {worst3:.1e}")
print(f"same crystal, not neutral: relative spread {charged_spread:.3f}")
print("three-ion case, ion 0 from 100 to 200 u (cm^-1):",
      *[f"{x:.2f}" for x in w_a * to_cm], "->",
      *[f"{x:.2f}" for x in w_b * to_cm])
print("  eps contributions as shares of the first sum:",
      *[f"{x:.4f}" for x in c_a[:, 0, 0] / c_a.sum()], "->",
      *[f"{x:.4f}" for x in c_b[:, 0, 0] / c_a.sum()])

# ---- omitted effect 1: quartic anharmonicity of one In-against-O coordinate ----
# potential K*x^2/2 + quartic*K*a^2*x^4, from opposed Morse bonds of range 1/a
K = sum(springs.values())
a_morse = 15e9
quartic = 7 / 24
s = 0.05
even_morse = ((1 - np.exp(-s))**2 + (1 - np.exp(s))**2) / 4
assert abs((even_morse - s**2 / 2) / s**4 - quartic) < 1e-3


def reduced_mass(m_o, m_in=115.):
    return 2 * m_in * 3 * m_o / (2 * m_in + 3 * m_o) * u


def quantum_response(mu, T, strength):
    """K * d<x>/dF of the thermal quantum oscillator, by diagonalization."""
    size, force = 300, 0.01
    q = np.diag(np.sqrt(np.arange(1, size) / 2), 1)
    q = q + q.T
    g = strength * a_morse**2 * sc.hbar / np.sqrt(K * mu)
    q2 = q @ q
    H = np.diag(np.arange(size) + 0.5) + g * q2 @ q2 - force * q
    E, v = np.linalg.eigh(H)
    t = sc.k * T / (sc.hbar * np.sqrt(K / mu))
    p = np.exp(-(E - E[0]) / t)
    return (p @ np.einsum('im,im->m', v, q @ v)) / p.sum() / force


T = 300.0
mu16, mu18 = reduced_mass(16.), reduced_mass(18.)
for mu in (mu16, mu18):
    for temp in (10., T):
        assert abs(quantum_response(mu, temp, 0.0) - 1) < 1e-8
g_cl = quartic * a_morse**2 * sc.k * T / K
boltz = lambda z: np.exp(-z**2 / 2 - g_cl * z**4)
classical = (quad(lambda z: z**2 * boltz(z), -12, 12)[0]
             / quad(boltz, -12, 12)[0])
light_gap = abs(quantum_response(mu16, T, quartic) - classical)
heavy_gap = abs(quantum_response(100 * mu16, T, quartic) - classical)
assert heavy_gap < 0.05 * light_gap
print(f"quartic model: K {K:.0f} N/m, Morse a {a_morse*1e-9:.0f} nm^-1")
print(f"  classical response / harmonic at 300 K: {classical:.5f}")
for temp in (T, 10.):
    r16 = quantum_response(mu16, temp, quartic)
    r18 = quantum_response(mu18, temp, quartic)
    print(f"  quantum {temp:.0f} K: O16 {r16:.5f}, O18 {r18:.5f}, "
          f"eps_s change {eps_ion*(r18-r16):+.2e}")

# ---- omitted effect 2: volume change through vibrational pressure ----
gruneisen, bulk = 1.5, 170e9
BV = bulk * volume


def equilibrium_strain(w):
    def free_energy(v):                    # in units of BV, three directions
        x = sc.hbar * w * (1 + v)**(-gruneisen) / (sc.k * T)
        vib = 3 * (x / 2 + np.log1p(-np.exp(-x))).sum()
        return v**2 / 2 + vib * sc.k * T / BV
    h = 1e-3
    return brentq(lambda v: free_energy(v + h) - free_energy(v - h),
                  -0.05, 0.1, xtol=1e-13)


def vibrational_energy(w):
    x = sc.hbar * w / (2 * sc.k * T)
    return 3 * sc.k * T * (x / np.tanh(x)).sum()


v16, v18 = equilibrium_strain(freq[base]), equilibrium_strain(freq[heavy_o])
dv = v18 - v16
dv_formula = gruneisen * (vibrational_energy(freq[heavy_o])
                          - vibrational_energy(freq[base])) / BV
assert abs(dv / dv_formula - 1) < 0.1
phi_new = phi * (1 + dv)**(-2 * gruneisen)
eps_vol = C / (1 + dv) * (Z.T @ force_balance(phi_new, Z))[0, 0] - eps_ion
print(f"volume effect: Gruneisen {gruneisen}, bulk modulus {bulk*1e-9:.0f} GPa")
print(f"  O 16 to 18 u at 300 K: dV/V {dv:+.2e} (formula {dv_formula:+.2e}), "
      f"eps_s change {eps_vol:+.2e}")

# ---- omitted effect 3: nonlinearity in a strong field ----
field = 1e8
x0 = 6 * sc.e * field / K
g_f = 4 * quartic * a_morse**2 * x0**2
nonlinear = brentq(lambda y: y + g_f * y**3 - 1, 0, 2, xtol=1e-14) - 1
assert abs(nonlinear / -g_f - 1) < 0.01
print(f"field {field*1e-8:.0f} MV/cm: displacement {x0*1e12:.3f} pm, "
      f"relative nonlinearity {nonlinear:.1e}")

# ---- omitted effect 4: free carriers ----
density, m_eff = 1e23, 0.2
Nc = 2 * (m_eff * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5


def carriers(eta):
    f = lambda y: y**2 / (1 + np.exp(y**2 - eta))
    return Nc * 4 / np.sqrt(np.pi) * quad(f, 0, 8)[0]


eta = brentq(lambda e: carriers(e) / density - 1, -15, 5)
slope_n = (carriers(eta + 1e-3) - carriers(eta - 1e-3)) / 2e-3
length = np.sqrt(sc.epsilon_0 * eps_s * sc.k * T / (sc.e**2 * slope_n))
debye = np.sqrt(sc.epsilon_0 * eps_s * sc.k * T / (sc.e**2 * density))
assert abs(length / debye - 1) < 0.05
print(f"carriers {density*1e-6:.0e} cm^-3, mass {m_eff} m_e, "
      f"n/Nc {density/Nc:.3f}: screening length {length*1e9:.2f} nm")

print("done: every assertion held")
```

It prints:

```
cell volume 0.065 nm^3, eps_inf 4.0, C 44.60 N/m
charges (e): In +3, O -2
springs In1-O1,O2,O3 (N/m): 20.0 40.0 60.0
springs In2-O1,O2,O3 (N/m): 90.0 60.0 50.0
static displacements per unit e*E, In1 held (pm/nN): 0.000 -11.022 -27.199 -26.613 -23.192
force balance, no masses: eps_ion 5.394367, eps_s 9.394367
[O 16 u, In 115 u]
  TO (cm^-1): 138.91 329.46 345.02 373.90
  LO (cm^-1): 142.37 330.90 345.38 556.06
  oxygen share of mode: 0.0371 0.9938 0.9766 0.8198
  mode contributions to eps: 0.49276 0.22666 0.06791 4.60703
  sum 5.394367, eps_s 9.394367, LO/TO product 2.348592
  root total strength 828.41 cm^-1, eps(10 GHz)-eps_s 6.80e-06
[O 18 u, In 115 u]
  TO (cm^-1): 138.58 310.73 325.78 356.48
  LO (cm^-1): 142.11 311.98 326.17 529.94
  oxygen share of mode: 0.0428 0.9942 0.9725 0.8004
  mode contributions to eps: 0.50764 0.19719 0.07366 4.61587
  sum 5.394367, eps_s 9.394367, LO/TO product 2.348592
  root total strength 789.41 cm^-1, eps(10 GHz)-eps_s 7.29e-06
[O 16 u, In 230 u]
  TO (cm^-1): 99.10 328.64 343.17 357.04
  LO (cm^-1): 101.34 330.86 343.31 531.24
  oxygen share of mode: 0.0170 0.9919 0.9901 0.9065
  mode contributions to eps: 0.43065 0.48886 0.04884 4.42602
  sum 5.394367, eps_s 9.394367, LO/TO product 2.348592
  root total strength 791.84 cm^-1, eps(10 GHz)-eps_s 9.29e-06
shift, O 16 to 18 u (%): -0.235 -5.686 -5.578 -4.659
shift, In 115 to 230 u (%): -28.658 -0.251 -0.538 -4.507
random 3D crystal: largest relative mismatch 8.5e-16
same crystal, not neutral: relative spread 0.023
three-ion case, ion 0 from 100 to 200 u (cm^-1): 280.18 317.45 -> 256.45 317.45
  eps contributions as shares of the first sum: 0.7917 0.2083 -> 0.7917 0.2083
quartic model: K 320 N/m, Morse a 15 nm^-1
  classical response / harmonic at 300 K: 0.99007
  quantum 300 K: O16 0.98762, O18 0.98783, eps_s change +1.16e-03
  quantum 10 K: O16 0.99110, O18 0.99151, eps_s change +2.23e-03
volume effect: Gruneisen 1.5, bulk modulus 170 GPa
  O 16 to 18 u at 300 K: dV/V -1.08e-04 (formula -1.12e-04), eps_s change -1.16e-03
field 1 MV/cm: displacement 0.300 pm, relative nonlinearity -2.4e-05
carriers 1e+17 cm^-3, mass 0.2 m_e, n/Nc 0.045: screening length 11.68 nm
done: every assertion held
```
